# Franz-Keldysh oscillations in GaAs and the field read from them: a program that tests the result

```python
"""Franz-Keldysh oscillations and recovery of the field from their extrema.

Result under test (atomic units): above a direct parabolic gap Eg, extrema of
the field-induced change of eps2 obey  W_n^(3/2) = s*n + const  for large n,
with W = E - Eg and s = 3*pi*F/(4*sqrt(2*mu)), so F = 4*s*sqrt(2*mu)/(3*pi).
F: force on the electron, mu: reduced mass, theta = (F^2/(2 mu))^(1/3),
gamma: Lorentzian half width. Inputs and printed numbers are in eV, angstrom.
Material parameters are rough typical values for GaAs near room temperature.
"""
import numpy as np
import scipy.constants as sc
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, erfc, loggamma

PI = np.pi
HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
FIELD_AU = HA / BOHR              # V/angstrom per atomic unit of field
KVCM = 1e5                        # kV/cm per V/angstrom

field_in = 5e-4                   # V/angstrom
gap, m_e, m_hh, m_lh, m_hh111 = 1.42, 0.067, 0.35, 0.09, 0.9
half_width, e_p, eps_static = 0.008, 25.0, 12.9
split_off, gap_slope, breakdown = 0.34, 4.5e-4, 4e-3


def reduced(m_hole):
    return m_e * m_hole / (m_e + m_hole)


mu, mu_lh, mu_111 = reduced(m_hh), reduced(m_lh), reduced(m_hh111)
F, Eg, gam = field_in / FIELD_AU, gap / HA, half_width / HA


def theta_of(force, mass):
    return (force**2 / (2 * mass))**(1 / 3)


def pair_function(x):
    """Ai'(-x)^2 + x Ai(-x)^2 for real x."""
    ai, aip, _, _ = airy(-x)
    return aip**2 + x * ai**2


def change_function(W, force, mass, width):
    """Complex broadened change; its imaginary part is the absorptive one."""
    X = (W + 1j * width) / theta_of(force, mass)
    ai, aip, bi, bip = airy(-X)
    return (aip * (bip + 1j * aip) + X * ai * (bi + 1j * ai)
            - 1j * np.sqrt(X) / PI)


def delta_eps2(E, force, mass, strength):
    kappa = np.sqrt(2 * mass * theta_of(force, mass))
    shape = change_function(E - Eg, force, mass, gam).imag
    return 4 * PI**2 / E**2 * strength * mass * kappa / (2 * PI) * shape


def extrema(E, y):
    """Positions, heights and curvatures of extrema of sampled data."""
    i = np.where((y[1:-1] - y[:-2]) * (y[2:] - y[1:-1]) < 0)[0] + 1
    curv = y[i + 1] - 2 * y[i] + y[i - 1]
    shift = -0.5 * (y[i + 1] - y[i - 1]) / curv
    return E[i] + shift * (E[1] - E[0]), y[i], curv


def field_from_slope(n, W, mass):
    slope = np.polyfit(n, W**1.5, 1)[0]
    return 4 * slope * np.sqrt(2 * mass) / (3 * PI), slope


def numbered_extrema(E, y, edge):
    """Number 0 is the first minimum above the assumed edge."""
    pos, height, curv = extrema(E, y)
    start = np.where((pos > edge) & (curv > 0))[0][0]
    return pos[start:] - edge, height[start:]


def read_field(E, y, edge, mass, first=1, last=8):
    W, _ = numbered_extrema(E, y, edge)
    n = np.arange(first, last + 1)
    return field_from_slope(n, W[n], mass)[0]


theta = theta_of(F, mu)
kappa = np.sqrt(2 * mu * theta)
g = gam / theta

# --- pair density at zero separation: grid diagonalization against Airy form
h = 1.0 / BOHR
z = np.arange(-4200, 801) * h
levels, states = eigh_tridiagonal(
    1 / (mu * h**2) + F * z, np.full(len(z) - 1, -1 / (2 * mu * h**2)),
    select='v', select_range=(-0.2 / HA, 0.22 / HA))
weight0 = states[4200]**2 / h
sigma = 0.010 / HA
e_grid = np.linspace(-0.25, 0.25, 20001) / HA
worst, contrast = 0.0, 0.0
for W in np.linspace(0.03, 0.15, 13) / HA:
    counted = np.sum(weight0 * 0.5 * erfc((levels - W) / (np.sqrt(2) * sigma)))
    bell = np.exp(-(e_grid - W)**2 / (2 * sigma**2))
    bell /= sigma * np.sqrt(2 * PI)
    formula = trapezoid(kappa * pair_function(e_grid / theta) * bell, e_grid)
    free = np.sqrt(2 * mu * np.maximum(e_grid, 0)) / PI
    no_field = trapezoid(free * bell, e_grid)
    worst = max(worst, abs(counted / formula - 1))
    contrast = max(contrast, abs(no_field / formula - 1))
assert worst < 2e-3 and worst < 0.1 * contrast

# --- broadened function: direct Lorentzian convolution of the sharp one
xs = np.arange(-12, 200, 0.002)
sharp = pair_function(xs) - np.sqrt(np.maximum(xs, 0)) / PI
conv_error = 0.0
for x in (-1.0, 0.5, 1.8, 3.0, 5.0):
    direct = trapezoid(sharp * g / PI / ((xs - x)**2 + g**2), xs)
    closed = change_function(x * theta, F, mu, gam).imag
    conv_error = max(conv_error, abs(direct - closed))
assert conv_error < 1e-4

# --- extremum phases with their small shifts
W_axis = np.arange(-0.05, 0.35, 0.00025) / HA
E_axis = Eg + W_axis
pure = change_function(W_axis, F, mu, gam).imag
W_pure, _ = numbered_extrema(E_axis, pure, Eg)
n38 = np.arange(3, 9)
x = W_pure[n38] / theta
found_shift = 4 / 3 * x**1.5 - n38 * PI
law_shift = g / (2 * x) + g**2 / (2 * np.sqrt(x)) + 5 / (24 * x**1.5)
shift_error = np.max(np.abs(found_shift - law_shift))
assert shift_error < 0.02

# --- generated spectrum and recovered field
spectrum = delta_eps2(E_axis, F, mu, e_p / HA / 2)
W_ext, heights = numbered_extrema(E_axis, spectrum, Eg)
n18 = np.arange(1, 9)
F_18, slope_18 = field_from_slope(n18, W_ext[n18], mu)
F_38, slope_38 = field_from_slope(n38, W_ext[n38], mu)
assert abs(F_18 / F - 1) < 0.02
assert abs(F_38 / F - 1) < abs(F_18 / F - 1)
# the same reading done wholly in eV and angstrom
unit_factor = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-10
slope_ev = slope_18 * HA**1.5
F_ev = 4 / (3 * PI) * unit_factor * np.sqrt(mu) * slope_ev
assert abs(F_ev / (F_18 * FIELD_AU) - 1) < 1e-6
other_fields = {}
for f in (3e-4, 8e-4):
    y = delta_eps2(E_axis, f / FIELD_AU, mu, e_p / HA / 2)
    other_fields[f] = read_field(E_axis, y, Eg, mu) * FIELD_AU
    assert abs(other_fields[f] / f - 1) < 0.025
mixed = (np.exp(1j * PI / 3) * change_function(W_axis, F, mu, gam)).imag
F_mixed = read_field(E_axis, mixed, Eg, mu, 2, 8)
assert abs(F_mixed / F - 1) < 0.025

# --- neglected: light holes, hole-mass direction, gap error
both = spectrum + delta_eps2(E_axis, F, mu_lh, e_p / HA / 6)
F_both = read_field(E_axis, both, Eg, mu)
F_111 = read_field(E_axis, delta_eps2(E_axis, F, mu_111, e_p / HA / 2), Eg, mu)
gap_error = 10 * gap_slope
F_gap = read_field(E_axis, spectrum, Eg + gap_error / HA, mu)

# --- neglected: non-parabolic conduction band, by the phase integral
k = np.linspace(0, 0.13, 20001)


def pair_energy(alpha):
    t = k**2 / (2 * m_e)
    e_c = 2 * t / (1 + np.sqrt(1 + 4 * alpha * t))
    return e_c + k**2 / (2 * m_hh)


def phase_table(w):
    return 2 / F * cumulative_trapezoid(k, w, initial=0)


alpha = (1 - m_e)**2 / Eg
w_par, w_np = pair_energy(0.0), pair_energy(alpha)
phase_par, phase_np = phase_table(w_par), phase_table(w_np)
W_check = np.interp(5 * PI, phase_par, w_par)
assert abs(4 / 3 * (W_check / theta)**1.5 / (5 * PI) - 1) < 1e-4
area = cumulative_trapezoid(w_np, k, initial=0)
window = np.exp(-(k / 0.1)**10)


def amplitude(W):
    """Wave function at zero separation, from its momentum representation."""
    return trapezoid(window * np.cos((W * k - area) / F), k)


target = 2 * (4 - 0.25) * PI
W_pred = np.interp(target, phase_np, w_np)
W_zero = brentq(amplitude, np.interp(target - PI / 2, phase_np, w_np),
                np.interp(target + PI / 2, phase_np, w_np))
assert abs(W_zero / W_pred - 1) < 2e-3
assert abs(np.interp(target, phase_par, w_par) / W_zero - 1) > 5e-3
F_np = field_from_slope(n18, np.interp(n18 * PI, phase_np, w_np), mu)[0]
assert F_np < F

# --- neglected: electron-hole attraction, by its extra phase
a_x = eps_static / mu
rydberg = mu / (2 * eps_static**2)


def coulomb_phase(W):
    nu = 1 / (np.sqrt(2 * mu * W) * a_x)
    return (2 * nu * np.log(8 * (W / theta)**1.5)
            + 2 * loggamma(1 - 1j * nu).imag)


r = np.arange(1, 1000) * h
half_line = eigh_tridiagonal(
    1 / (mu * h**2) + F * r - 1 / (eps_static * r),
    np.full(len(r) - 1, -1 / (2 * mu * h**2)),
    eigvals_only=True, select='i', select_range=(0, 7))
j = np.arange(4, 9)
W_j = half_line[j - 1]
extra = 2 * ((j - 0.25) * PI - 2 / 3 * (W_j / theta)**1.5)
coulomb_error = np.max(np.abs(extra - coulomb_phase(W_j)))
assert coulomb_error < 0.1 and np.min(extra) > 5 * coulomb_error
W_fine = np.linspace(0.02, 0.35, 20001) / HA
total = 4 / 3 * (W_fine / theta)**1.5 + coulomb_phase(W_fine)
assert np.all(np.diff(total) > 0)
n29 = np.arange(2, 10)
F_coul = field_from_slope(n29, np.interp(n29 * PI, total, W_fine), mu)[0]
assert F_coul > F

# --- neglected: tunnelling across the gap, two-band light-hole estimate
q0 = np.sqrt(mu_lh * Eg)
barrier = quad(lambda q: np.sqrt(max(Eg**2 - Eg * q**2 / mu_lh, 0)), 0, q0)[0]
tunnel_exponent = 2 * barrier / F
assert tunnel_exponent > 50 and W_ext[8] * HA < split_off


def show(label, value, unit='', fmt='.4f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


def show_field(label, force):
    v = force * FIELD_AU
    print(f'{label}: {v:.4e} V/A = {v * KVCM:.2f} kV/cm')


show_field('input field', F)
show('gap (rough)', gap, 'eV', '.2f')
print(f'masses e, hh, lh, hh[111] (rough): {m_e} {m_hh} {m_lh} {m_hh111} m0')
print(f'reduced masses hh, lh, hh[111]: {mu:.5f} {mu_lh:.5f} {mu_111:.5f} m0')
show('half width (rough)', half_width, 'eV')
show('momentum energy Ep (rough)', e_p, 'eV', '.1f')
show('static dielectric constant (rough)', eps_static, '', '.1f')
show('theta', theta * HA, 'eV', '.5f')
show('length 1/kappa', BOHR / kappa, 'A', '.2f')
show('half width / theta', g)
show('grid vs Airy density, largest relative error', worst, '', '.1e')
show('largest relative effect of field there', contrast, '', '.3f')
show('convolution vs closed form, largest error', conv_error, '', '.1e')
show('extremum phase law, largest error n=3..8', shift_error, 'rad', '.4f')
print('n, W_n (eV), W_n^1.5 (eV^1.5), change of eps2')
for n in range(9):
    w = W_ext[n] * HA
    print(f'{n}  {w:.5f}  {w**1.5:.6f}  {heights[n]:+.5f}')
show('slope n=1..8', slope_ev, 'eV^1.5', '.6f')
show('slope n=3..8', slope_38 * HA**1.5, 'eV^1.5', '.6f')
show('sqrt(2 m0)/hbar', unit_factor, 'eV^-0.5 A^-1', '.5f')
show_field('recovered field n=1..8', F_18)
show_field('recovered field n=3..8', F_38)
show('relative error n=1..8', 100 * (F_18 / F - 1), '%', '+.2f')
show('relative error n=3..8', 100 * (F_38 / F - 1), '%', '+.2f')
for f, v in other_fields.items():
    print(f'input {f:.1e} V/A, recovered: {v:.4e} V/A')
show_field('mixed signal (phase pi/3), n=2..8', F_mixed)
show_field('apparent field, light holes added (isotropic, unmixed)', F_both)
show_field('apparent field, hh[111] mass but [001] assumed', F_111)
show('gap error for 10 K (rough)', gap_error, 'eV')
show_field('apparent field with gap taken too high by this', F_gap)
show('non-parabolicity alpha', alpha / HA, '1/eV', '.3f')
show_field('apparent field, non-parabolic, phase law', F_np)
show('exciton binding energy', rydberg * HA, 'eV', '.5f')
show('exciton radius', a_x * BOHR, 'A', '.1f')
show('Coulomb phase law, largest error', coulomb_error, 'rad', '.3f')
show_field('apparent field, Coulomb, phase law n=2..9', F_coul)
show('tunnelling exponent', tunnel_exponent, '', '.0f')
show('field / breakdown field (rough)', field_in / breakdown, '', '.3f')
show('split-off edge above gap (rough)', split_off, 'eV', '.2f')
print('done: every assertion held')
```

Running it gives:

```
input field: 5.0000e-04 V/A = 50.00 kV/cm
gap (rough): 1.42 eV
masses e, hh, lh, hh[111] (rough): 0.067 0.35 0.09 0.9 m0
reduced masses hh, lh, hh[111]: 0.05624 0.03841 0.06236 m0
half width (rough): 0.0080 eV
momentum energy Ep (rough): 25.0 eV
static dielectric constant (rough): 12.9
theta: 0.02568 eV
length 1/kappa: 51.36 A
half width / theta: 0.3115
grid vs Airy density, largest relative error: 9.2e-05
largest relative effect of field there: 0.048
convolution vs closed form, largest error: 1.7e-06
extremum phase law, largest error n=3..8: 0.0109 rad
n, W_n (eV), W_n^1.5 (eV^1.5), change of eps2
0  0.01472  0.001786  -0.01933
1  0.04676  0.010112  +0.01013
2  0.07317  0.019793  -0.00473
3  0.09510  0.029327  +0.00356
4  0.11506  0.039027  -0.00232
5  0.13328  0.048660  +0.00195
6  0.15046  0.058361  -0.00143
7  0.16663  0.068022  +0.00127
8  0.18212  0.077723  -0.00099
slope n=1..8: 0.009657 eV^1.5
slope n=3..8: 0.009676 eV^1.5
sqrt(2 m0)/hbar: 0.51232 eV^-0.5 A^-1
recovered field n=1..8: 4.9791e-04 V/A = 49.79 kV/cm
recovered field n=3..8: 4.9892e-04 V/A = 49.89 kV/cm
relative error n=1..8: -0.42 %
relative error n=3..8: -0.22 %
input 3.0e-04 V/A, recovered: 2.9835e-04 V/A
input 8.0e-04 V/A, recovered: 7.9734e-04 V/A
mixed signal (phase pi/3), n=2..8: 4.9773e-04 V/A = 49.77 kV/cm
apparent field, light holes added (isotropic, unmixed): 4.8807e-04 V/A = 48.81 kV/cm
apparent field, hh[111] mass but [001] assumed: 4.7279e-04 V/A = 47.28 kV/cm
gap error for 10 K (rough): 0.0045 eV
apparent field with gap taken too high by this: 4.8774e-04 V/A = 48.77 kV/cm
non-parabolicity alpha: 0.613 1/eV
apparent field, non-parabolic, phase law: 4.8778e-04 V/A = 48.78 kV/cm
exciton binding energy: 0.00460 eV
exciton radius: 121.4 A
Coulomb phase law, largest error: 0.018 rad
apparent field, Coulomb, phase law n=2..9: 5.0930e-04 V/A = 50.93 kV/cm
tunnelling exponent: 377
field / breakdown field (rough): 0.125
split-off edge above gap (rough): 0.34 eV
done: every assertion held
```
